\section*{Layered substrates: the Hankel recursion and its image series}

\textbf{Lecturer.} A disc of radius $a$ on top of a layered stack injects a power $P$ with uniform flux, and the rest of the top face is insulated. We want $R$, the mean temperature rise over the disc divided by $P$. The premises are steady conduction, plane layers of unlimited lateral extent, and in each layer an isotropic conductivity that depends on neither position nor temperature. Depth $z$ runs downward, $\theta(r,z)$ is the rise above the distant surroundings, and $q=-k\,\partial\theta/\partial z$ is the downward flux. Inside a layer,
\begin{equation}
\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial\theta}{\partial r}\right)+\frac{\partial^2\theta}{\partial z^2}=0 .
\end{equation}
I use the Hankel pair
\begin{equation}
\tilde\theta(\lambda,z)=\int_0^\infty \theta\,J_0(\lambda r)\,r\,dr,\qquad
\theta(r,z)=\int_0^\infty \tilde\theta\,J_0(\lambda r)\,\lambda\,d\lambda .
\label{pair}
\end{equation}

\textbf{Student.} You are about to integrate by parts and drop the boundary terms. Why may you?

\textbf{Lecturer.} I take $\theta$ to fall at least as fast as $1/r$, and its radial derivative at least as fast as $1/r^2$. The boundary term is $r(J_0\,\partial_r\theta-\theta\,\partial_rJ_0)$. It vanishes at $r=0$ because of the factor $r$, and at infinity because $J_0$ and $J_1$ fall as $r^{-1/2}$. Bessel's equation, $\partial_r(r\,\partial_rJ_0(\lambda r))=-\lambda^2rJ_0(\lambda r)$, then turns the radial part into $-\lambda^2\tilde\theta$:
\begin{equation}
\frac{d^2\tilde\theta}{dz^2}=\lambda^2\tilde\theta .
\label{ode}
\end{equation}

\subsection*{One layer}

\textbf{Lecturer.} Take a layer of thickness $t$ and conductivity $k$, with $z$ measured from its top. Let $\tilde\theta_b$ and $\tilde q_b$ be the values at its bottom face. The solution of \eqref{ode} with these values, and its flux, are
\begin{align}
\tilde\theta(z)&=\tilde\theta_b\cosh\lambda(t-z)+\frac{\tilde q_b}{k\lambda}\sinh\lambda(t-z),\\
\tilde q(z)&=k\lambda\,\tilde\theta_b\sinh\lambda(t-z)+\tilde q_b\cosh\lambda(t-z).
\end{align}

\textbf{Student.} Now you will divide temperature by flux and call it an impedance. But the transformed flux of a disc has zeros in $\lambda$.

\textbf{Lecturer.} So I define the impedance by a product. Suppose everything below the layer obeys $\tilde\theta_b=W\tilde q_b$ with $W\ge0$. At the top,
\begin{equation}
\tilde\theta(0)=\left(W\cosh\lambda t+\frac{\sinh\lambda t}{k\lambda}\right)\tilde q_b,\qquad
\tilde q(0)=\left(\cosh\lambda t+k\lambda W\sinh\lambda t\right)\tilde q_b .
\end{equation}
The second bracket is positive, so $\tilde q_b$ can be eliminated without dividing by a flux.

Number the layers $j=1,2,\dots$ from the top, and let $Z_j$ be the impedance at the upper face of layer $j$. An interface of area resistance $R''_j$ below layer $j$ passes the same flux on both sides and drops the temperature by $R''_j q$, so $W_j=Z_{j+1}+R''_j$. Therefore
\begin{equation}
Z_j=\frac{W_j+\dfrac{\tanh\lambda t_j}{k_j\lambda}}{1+k_j\lambda W_j\tanh\lambda t_j},\qquad W_j=Z_{j+1}+R''_j .
\label{rec}
\end{equation}

\textbf{Student.} A recursion needs a first value.

\textbf{Lecturer.} If the stack ends in a half-space of conductivity $k$, boundedness excludes $e^{+\lambda z}$. What remains is $\tilde\theta\propto e^{-\lambda z}$ with $\tilde q=k\lambda\tilde\theta$, so $Z=1/(k\lambda)$. If it ends on an isothermal base at zero rise, start from $Z=0$. Both values are non-negative, and \eqref{rec} keeps them so.

\subsection*{A film on a half-space}

\textbf{Lecturer.} Now put one film $(k_1,t)$ on a half-space $k_2$. Write $Y=k_1\lambda W$ and $E=e^{-2\lambda t}$, so that $\tanh\lambda t=(1-E)/(1+E)$. Multiplying numerator and denominator of \eqref{rec} by $1+E$ gives
\begin{equation}
Z=\frac{1}{k_1\lambda}\,\frac{Y(1+E)+(1-E)}{(1+E)+Y(1-E)}
=\frac{1}{k_1\lambda}\,\frac{1+gE}{1-gE},\qquad g=\frac{Y-1}{Y+1}.
\label{g}
\end{equation}
For perfect contact, $W=1/(k_2\lambda)$ and $Y=k_1/k_2$, which does not depend on $\lambda$. Then
\begin{equation}
Z=\frac{1+\Gamma e^{-2\lambda t}}{k_1\lambda\left(1-\Gamma e^{-2\lambda t}\right)},\qquad
\Gamma=\frac{k_1-k_2}{k_1+k_2}.
\label{film}
\end{equation}
Both conductivities are positive and finite, so $|\Gamma|<1$, and the geometric series gives
\begin{equation}
Z=\frac{1}{k_1\lambda}\left[1+2\sum_{n=1}^{\infty}\Gamma^n e^{-2n\lambda t}\right].
\label{series}
\end{equation}

\textbf{Student.} That is an expansion in exponentials. Where are the images?

\textbf{Lecturer.} Let a point source deliver $P$ at the origin of the top face. Its flux transform is $\tilde q_0=P/(2\pi)$, since $J_0(0)=1$. For $r>0$ use Lipschitz's integral $\int_0^\infty e^{-\lambda s}J_0(\lambda r)\,d\lambda=1/\sqrt{r^2+s^2}$. The sum in \eqref{series} is bounded in magnitude by $e^{-2\lambda t}/(1-|\Gamma|)$, which is integrable, so it may be integrated term by term:
\begin{equation}
\theta(r,0)=\frac{P}{2\pi k_1}\left[\frac1r+2\sum_{n=1}^\infty\frac{\Gamma^n}{\sqrt{r^2+(2nt)^2}}\right].
\label{point}
\end{equation}
Seen from the surface, the images have weight $2\Gamma^n$ and lie at depth $2nt$.

\textbf{Student.} Why the factor 2? A mirror makes one image, not a double one.

\textbf{Lecturer.} Look inside the film. Write $\tilde\theta=Ae^{-\lambda z}+Be^{\lambda z}$. The condition $\tilde q=k_2\lambda\tilde\theta$ at $z=t$ reads
\begin{equation}
k_1\left(Ae^{-\lambda t}-Be^{\lambda t}\right)=k_2\left(Ae^{-\lambda t}+Be^{\lambda t}\right)
\quad\Rightarrow\quad B=\Gamma e^{-2\lambda t}A .
\end{equation}
The top flux fixes $k_1\lambda(A-B)=\tilde q_0$. Expanding $1/(1-\Gamma e^{-2\lambda t})$ gives
\begin{equation}
\tilde\theta(\lambda,z)=\frac{\tilde q_0}{k_1\lambda}\left[e^{-\lambda z}+\sum_{n=1}^\infty\Gamma^n\left(e^{-\lambda(2nt+z)}+e^{-\lambda(2nt-z)}\right)\right],\quad 0\le z\le t .
\end{equation}
There are two images of weight $\Gamma^n$, one at $z=-2nt$ and one at $z=+2nt$. Points of the surface are equally far from both, so the weights add to $2\Gamma^n$.

\subsection*{The disc}

\textbf{Lecturer.} The flux is $P/(\pi a^2)$ for $r<a$ and zero outside. Because $\partial_r[rJ_1(\lambda r)]=\lambda rJ_0(\lambda r)$,
\begin{equation}
\int_0^a J_0(\lambda r)\,r\,dr=\frac{aJ_1(\lambda a)}{\lambda},\qquad
\tilde q_0=\frac{P\,J_1(\lambda a)}{\pi a\lambda}.
\end{equation}
The surface rise is $\int_0^\infty Z\tilde q_0J_0(\lambda r)\lambda\,d\lambda$. Its mean over the disc is $(2/a^2)\int_0^a\theta\,r\,dr$, which brings in the same integral a second time:
\begin{equation}
R=\frac{2}{\pi a^2}\int_0^\infty Z(\lambda)\,J_1^2(\lambda a)\,\frac{d\lambda}{\lambda}.
\label{R}
\end{equation}

\textbf{Student.} You exchanged the $r$ and $\lambda$ integrals without a word.

\textbf{Lecturer.} Then here is the word. By \eqref{g}, $Z$ behaves as $1/(k_1\lambda)$ at large $\lambda$, so $Z\tilde q_0\lambda$ falls as $\lambda^{-3/2}$. At small $\lambda$ it is bounded, because $Z$ grows as $1/(k_2\lambda)$ and $\tilde q_0$ is finite. With $|J_0|\le1$ the double integral converges absolutely, and Fubini's theorem applies.

For a uniform half-space $k$, set $x=\lambda a$. The Weber--Schafheitlin formula gives $\int_0^\infty J_1^2(x)\,x^{-2}dx=4/(3\pi)$, hence
\begin{equation}
R_{\rm half}(k)=\frac{8}{3\pi^2ka}.
\label{half}
\end{equation}
With $\tau=t/a$, inserting \eqref{series} in \eqref{R} gives
\begin{equation}
R=\frac{2}{\pi k_1a}\left[\frac{4}{3\pi}+2\sum_{n=1}^\infty\Gamma^nI(2n\tau)\right],\qquad
I(s)=\int_0^\infty e^{-sx}\frac{J_1^2(x)}{x^2}\,dx .
\label{Rimg}
\end{equation}
The exchange is allowed since $0<I(s)\le I(0)$ and $\sum|\Gamma|^n$ converges.

\textbf{Student.} If the film conducts better than the substrate, $\Gamma$ is positive and every image heats the surface. A spreader that heats?

\textbf{Lecturer.} The images are added to a half-space made of film material, not to the bare substrate. For $0<\Gamma<1$ the ratio $(1+\Gamma E)/(1-\Gamma E)$ grows with $E$. It stays between 1 and $(1+\Gamma)/(1-\Gamma)=k_1/k_2$. Equation \eqref{R} then gives
\begin{equation}
\frac{8}{3\pi^2k_1a}\le R\le\frac{8}{3\pi^2k_2a}\qquad(k_1>k_2,\ \text{perfect contact}).
\end{equation}
The upper bound is the bare substrate, so this film lowers $R$.

\textbf{Student.} And where may I stop the sum?

\textbf{Lecturer.} Poisson's integral $J_1(x)=(x/\pi)\int_0^\pi\cos(x\cos\varphi)\sin^2\varphi\,d\varphi$ gives $|J_1(x)|\le x/2$, so $I(s)\le1/(4s)$. The terms beyond $n=N$ change $R$ by at most
\begin{equation}
\delta_N=\frac{2}{\pi k_1a}\,\frac{|\Gamma|^{N+1}}{4(N+1)\tau(1-|\Gamma|)} .
\label{tail}
\end{equation}

\subsection*{A resistive joint}

\textbf{Student.} A deposited film may have a thermal resistance at its lower face. Do the images survive?

\textbf{Lecturer.} Equation \eqref{g} survives. With $W=1/(k_2\lambda)+R''$ and $x=\lambda a$,
\begin{equation}
g(x)=\frac{k_1/k_2-1+bx}{k_1/k_2+1+bx},\qquad b=\frac{k_1R''}{a}.
\end{equation}
The weight now depends on $\lambda$, so the terms $g^ne^{-2n\lambda t}$ are no longer point images of fixed strength. I return to the integral and split off the film's half-space with $(1+gE)/(1-gE)=1+2gE/(1-gE)$:
\begin{equation}
R=\frac{8}{3\pi^2k_1a}+\frac{4}{\pi k_1a}\int_0^\infty\frac{g(x)e^{-2\tau x}}{1-g(x)e^{-2\tau x}}\,\frac{J_1^2(x)}{x^2}\,dx .
\label{work}
\end{equation}

\textbf{Student.} Then a highly conducting film still helps, whatever the joint?

\textbf{Lecturer.} No. Let $t\to0$ at fixed $R''$. Then $Z\to W$, and \eqref{rec} gives $Z\le W+1/(k_1\lambda)$, which is integrable against $J_1^2(\lambda a)/\lambda$, so the limit may be taken under the integral. The function $-(J_0^2+J_1^2)/2$ has derivative $J_1^2/x$, so $\int_0^\infty J_1^2\,dx/x=1/2$, and
\begin{equation}
R\to\frac{8}{3\pi^2k_2a}+\frac{R''}{\pi a^2}\qquad(t\to0).
\end{equation}
This exceeds the bare substrate: a thin enough film on a resistive joint makes matters worse.

\subsection*{Diamond film on silicon}

\textbf{Student.} Show me which side of that line a spreader falls on.

\textbf{Lecturer.} For silicon take $k_2=130$ W/(m K), the compiled value listed by the Ioffe Institute, temperature not stated. The diamond film is a model with an assumed conductivity $k_1=1000$ W/(m K) and an assumed joint resistance $R''=0.01$ mm$^2$ K/W. The geometry is $t=10$ $\mu$m and $a=20$ $\mu$m, the power is $P=0.2$ W, and the silicon is treated as a half-space. Then $\Gamma=0.770$, $\tau=0.500$ and $b=0.500$.

\begin{itemize}
\item Bare silicon, from \eqref{half}: $R=104$ K/W.
\item Half-space of film material, from \eqref{half}: $R=13.5$ K/W.
\item Film in perfect contact, from \eqref{work} with $R''=0$: $R=33.2$ K/W.
\item Film with the joint, from \eqref{work}: $R=33.4$ K/W.
\end{itemize}

\textbf{Student.} And the images, for perfect contact?

\textbf{Lecturer.} Twelve terms of \eqref{Rimg} give 33.0 K/W. The shortfall is 0.15 K/W, within the bound $\delta_{12}=0.18$ K/W from \eqref{tail}.

With the joint included, the mean disc rise is 6.68 K, against 20.8 K on bare silicon. The model spreader therefore reduces the rise to a fraction 0.322 of its bare value.